# Remote charge disorder: logarithmic divergence and its removal by a metal gate, part 2

How much does the energy of an electron in a transistor channel vary because of charges scattered at random nearby, and does a grounded metal gate keep the variance \(\sigma^2\) finite?

The algebra uses atomic units, \(\hbar=m_e=e=4\pi\varepsilon_0=1\). The channel is the plane \(z=0\). Charges \(\pm1\) lie independently in the plane \(z=d\), with mean areal density \(n\), so their number \(N\) in an area \(S\) has a Poisson distribution of mean \(nS\). The gate is an ideal metal plane at \(z=d+h\), held at zero potential, and a medium of dielectric constant \(\kappa\) fills the space below it. No mobile charge responds ("unscreened").

One charge at lateral distance \(r\) changes the electron's energy by an amount of magnitude \(u(r)\) without the gate and \(u_g(r)\) with it. The in-plane transforms, at wavevector \(q\), are \(U(q)\) and \(U_g(q)\).

**Lemma 2.** If each charge contributes \(\pm f(\mathbf r)\), with \(f\) square-integrable and \(F\) its transform, then, whatever the signs,

\[
\sigma^2=n\int d^2r\,f^2=n\int\frac{d^2q}{(2\pi)^2}|F(\mathbf q)|^2 .
\]

After the angular integration, \(d^2q=2\pi q\,dq\).

**Theorem 1.** Without a gate, the charges inside a disk of radius \(R\) give

\[
\sigma^2(R)=\frac{\pi n}{\kappa^2}\ln\left(1+\frac{R^2}{d^2}\right),
\]

which is \((2\pi n/\kappa^2)\ln(R/d)\) for \(R\gg d\) and has no finite limit. Its proof uses

\[
E_1(x)=\int_x^\infty\frac{e^{-t}}{t}dt ,
\]

with \(E_1(x)=-\ln x-\gamma+o(1)\) as \(x\to0\), where \(\gamma\) is Euler's constant.

**Lemma 3.** With the gate present,

\[
U_g(q)=\frac{2\pi}{\kappa q}e^{-qd}\left(1-e^{-2qh}\right),\qquad U_g(0)=\frac{4\pi h}{\kappa}.
\]

Evenly spaced charges behave differently from independent ones. With one charge of a single sign placed at random within each cell of a square grid, the ungated variance converges.

### Lemma 4: a sum of exponentials

**Lemma 4.** If \(a_i>0\) and \(\sum_ic_i=0\), then

\[
\int_0^\infty\frac{dq}{q}\sum_ic_ie^{-a_iq}=-\sum_ic_i\ln a_i .
\]

**Proof.** Start the integral at \(\epsilon>0\). Each term gives \(c_iE_1(a_i\epsilon)=c_i[-\ln a_i-\ln\epsilon-\gamma+o(1)]\). In the sum, \(\ln\epsilon\) and \(\gamma\) are multiplied by \(\sum_ic_i=0\). Let \(\epsilon\to0\). \(\square\)

### Theorem 2: the finite variance

**Theorem 2.** With the grounded gate, and for \(d>0\),

\[
\sigma^2=\frac{2\pi n}{\kappa^2}\ln\frac{(d+h)^2}{d(d+2h)}
=-\frac{2\pi n}{\kappa^2}\ln\left[1-\frac{h^2}{(d+h)^2}\right].
\]

**Proof.** The angular integration and the powers of \(q\) are as in the ungated case, so

\[
\sigma^2=\frac{2\pi n}{\kappa^2}\int_0^\infty\frac{dq}{q}e^{-2qd}(1-e^{-2qh})^2 .
\]

The squared bracket gives

\[
e^{-2qd}(1-e^{-2qh})^2=e^{-2qd}-2e^{-2q(d+h)}+e^{-2q(d+2h)} .
\]

The coefficients \(1,-2,1\) sum to zero, and Lemma 4 gives

\[
-\ln(2d)+2\ln[2(d+h)]-\ln[2(d+2h)]=\ln\frac{(d+h)^2}{d(d+2h)} .
\]

The terms in \(\ln2\) cancel. The second form follows from \(d(d+2h)=(d+h)^2-h^2\). \(\square\)

### Remark 3: limits

The logarithm depends on \(h/d\) alone. For \(h\gg d\), its argument tends to \(h^2/(2hd)\), and

\[
\sigma^2\to\frac{2\pi n}{\kappa^2}\ln\frac{h}{2d}.
\]

Comparison with the ungated disk gives \(R=h/2\): the gate distance has become the long-wavelength cutoff. If the gate recedes without limit, the divergence returns.

For \(h\ll d\), the second form and \(-\ln(1-x)\simeq x\) give \(\sigma^2\to(2\pi n/\kappa^2)(h/d)^2\). Each charge and its image then form a dipole whose strength is proportional to \(h\).

If \(d\to0\) at fixed \(h\), the variance again grows as \(\ln(h/2d)\), now from short wavelengths. The gate cannot prevent this, because a charge very close to the electron is nearer than its image. The theorem therefore needs \(d>0\).

### Remark 4: mean and skewness

If all charges have one sign, the mean energy has magnitude \(nU_g(0)=4\pi nh/\kappa\). It is a uniform shift and is absent from \(\sigma\).

The distribution is not Gaussian in general. For the sum \(W=\sum_ju_g(r_j)\) over a region of area \(S\), put \(g=S^{-1}\int_S e^{tu_g}d^2r\). Averaging \(g^N\) over the Poisson number gives \(e^{nS(g-1)}\), so

\[
\ln\langle e^{tW}\rangle=n\int d^2r\left[e^{tu_g(r)}-1\right].
\]

The coefficient of \(t^3/3!\) is the third central moment, \(n\int d^2r\,u_g^3\), and the skewness of \(W\) is this divided by \(\sigma^3\). The electron's energy has this sign of skewness for negative charges and the opposite sign for positive ones.

### Worked example

Take rough values for a silicon transistor with a metal gate, 2.0 nm of HfO2 and 1.0 nm of SiO2. Charges of density \(5\times10^{12}\) cm\(^{-2}\) lie at the boundary between the oxides, and the electron plane is 1.0 nm inside the silicon. Thus \(d=2.0\) nm and \(h=2.0\) nm.

The simple model uses the mean of the silicon and HfO2 dielectric constants, \(\kappa=(11.7+20.0)/2=15.85\). In ordinary units \(1/\kappa\) becomes \(C/\kappa\), with \(C=e^2/(4\pi\varepsilon_0)=1.4400\) eV nm. The density is 0.05 nm\(^{-2}\), and the prefactor is

\[
A=2\pi n\left(\frac{C}{\kappa}\right)^2
=2\pi(0.05)\left(\frac{1.4400}{15.85}\right)^2\ \text{eV}^2
=2.593\times10^{-3}\ \text{eV}^2 .
\]

Without a gate, \(\sigma\) is 0.101 eV for a sampled radius of 100 nm, 0.127 eV for 1 µm and 0.184 eV for 1 mm. With the gate,

\[
\ln\frac{4^2}{2\times6}=\ln\frac43=0.2877,\qquad
\sigma=\sqrt{A\times0.2877}=0.0273\ \text{eV},
\]

or \(1.00\times10^{-3}\) hartree. This is close to the thermal energy at 300 K, 0.0259 eV. With \(n\), \(\kappa\) and \(d\) fixed, moving the gate to \(h=10\), 100 and 1000 nm raises \(\sigma\) to 0.055, 0.092 and 0.120 eV.

The ungated and distant-gate values leave out the neutral silicon body, which also cuts off the long waves. If the body is treated as a grounded plane 50 nm below the silicon surface, the single-\(\kappa\) spread levels off at 0.082 eV as the gate recedes.

Random sampling tested the variance law with 10,000 sets of charges. In disks of radius 8, 16, 32 and 64 nm, the ungated variances exceed the formula by 0.4 to 2.9 per cent of its value. For a Gaussian variable the standard error would be about \(\sqrt{2/10^4}\), or 1.4 per cent, and the nested disks share their charges. The gated spread from the same sets is 0.0274 eV.

For charges of one sign the mean shift is 0.114 eV in size. The skewness is 0.59 from the integral and 0.60 from sampling, so \(\sigma\) alone does not determine the tails.

Even spacing was sampled with 4000 sets, one charge per square cell and the whole grid displaced at random. Widening the square from 8 to 32 cells changes the ungated variance from \(2.1\times10^{-4}\) to \(2.2\times10^{-4}\) eV\(^2\). Independent charges would add about \(A\ln4=3.6\times10^{-3}\) eV\(^2\).

### Remark 5: three dielectrics

The stack has dielectric constants \(\kappa_h=20.0\), \(\kappa_i=3.9\) and \(\kappa_s=11.7\) for HfO2, SiO2 and silicon. Let the silicon surface have potential \(\varphi_0\) at wavevector \(q\), decaying as \(e^{-qz_c}\) with depth \(z_c\). Continuity of \(\kappa\,d\varphi/dz\) gives, at height \(s\) in the SiO2,

\[
\varphi=\varphi_0\left[\cosh qs+\frac{\kappa_s}{\kappa_i}\sinh qs\right].
\]

At the charge sheet \(s=t_i\), the SiO2 thickness. With \(T=\tanh qt_i\), the ratio of \(\kappa_i\,d\varphi/dz\) to \(q\varphi\) there is

\[
Y=\kappa_i\frac{\kappa_s+\kappa_iT}{\kappa_i+\kappa_sT}.
\]

Above the sheet the potential is proportional to \(\sinh q(h-s')\) at height \(s'\), and the corresponding downward ratio is \(\kappa_h\coth qh\). The jump condition at the sheet then gives

\[
U(q)=\frac{4\pi}{q(\kappa_h\coth qh+Y)}\,
\frac{e^{-qz_c}}{\cosh qt_i+(\kappa_s/\kappa_i)\sinh qt_i}.
\]

For a distant gate \(\coth qh\to1\). Then at small \(q\), \(U\to4\pi/[q(\kappa_h+\kappa_s)]\): the logarithm survives, with the mean \(\kappa\) chosen above. For finite \(h\), \(U(0)=4\pi h/\kappa_h\), and the variance is finite.

In the example this kernel lowers the gated \(\sigma\) from 0.0273 to 0.0196 eV. The single-\(\kappa\) value is thus 39 per cent above the layered one.

Two refinements change the ends of the stack.

- **Gate penetration.** If the potential in the metal obeys \(\varphi''=(q^2+\ell^{-2})\varphi\), with dielectric constant 1, the metal's ratio is \(M=\sqrt{1+1/(q\ell)^2}\). Carrying it through the HfO2 as above replaces \(\kappa_h\coth qh\) by \(\kappa_h(M+\kappa_hT_h)/(\kappa_h+MT_h)\), with \(T_h=\tanh qh\). At \(q=0\) the kernel becomes \(4\pi(h/\kappa_h+\ell)\). For \(\ell=0.05\) nm this acts as 1 nm of extra HfO2, and \(\sigma\) rises from 0.0196 to 0.0257 eV.
- **Neutral silicon body.** A grounded plane at depth \(w=50\) nm replaces \(\kappa_s\) by \(\kappa_s\coth qw\) in the two expressions above, and \(e^{-qz_c}\) by \(\sinh q(w-z_c)/\sinh qw\). The spread stays at 0.0196 eV to the digits given.

A finite-difference solution of Poisson's equation, with a 0.005 nm grid and the body included, tested this kernel with and without penetration. At \(q=0.05\), 0.5 and 2 nm\(^{-1}\) the two agreed within 0.2 per cent.

### Remark 6: other neglected effects

The following values restore one effect at a time to the single-\(\kappa\) result of 0.0273 eV.

Mobile electrons of areal density \(n_s\) reduce the kernel. Let \(\chi=\partial n_s/\partial\mu\), where \(\mu\) is the chemical potential, and let \(G=(2\pi/\kappa q)[1-e^{-2q(d+h)}]\) be the interaction within the channel plane. The linear response \(U_{\rm sc}=U_g-\chi GU_{\rm sc}\) gives \(U_{\rm sc}=U_g/(1+\chi G)\).

For one subband with density of states \(D\), \(n_s=Dk_BT\ln(1+e^{\mu/k_BT})\), and differentiation gives \(\chi=D(1-e^{-n_s/Dk_BT})\). With two valleys of mass \(0.19\,m_e\) at 300 K, \(\sigma\) is 0.0253 eV for \(10^{11}\) electrons cm\(^{-2}\) and 0.0079 eV for \(10^{13}\) cm\(^{-2}\). These values use the long-wavelength \(\chi\) at every \(q\). The response of a free two-dimensional electron gas weakens at shorter wavelengths, and including this raises them slightly, to 0.0254 and 0.0081 eV. Linear response is itself a rough estimate near threshold, where \(\sigma\) is comparable to \(k_BT\).

An electron layer with density proportional to \(z^2e^{-3z/z_c}\) replaces \(e^{-qz_c}\) by its average, \((1+qz_c/3)^{-3}\). The spread becomes 0.0279 eV. The average of a convex exponential is at least its value at the mean depth, which explains the increase.

Evenly spaced charges give about 0.011 eV. Waves longer than 40 nm carry 0.315 of the variance; a 20 nm gate, with its source and drain, would alter this part by an amount not calculated here. The value \(\sigma\) is the spread of the potential energy at a point, not of the electron's energy levels. Thermal motion averages the potential over a short distance. The electron's thermal wavelength is 9.9 nm, but the averaging length in each direction is this divided by \(\sqrt{24\pi}\), or 1.1 nm. To second order in the potential, the averaging lowers the effective spread from 0.0273 to 0.0255 eV.

### The model beside a real transistor

Layers of roughly these thicknesses occur in silicon transistors with HfO2 and metal gates. The charge density is a rough value that varies with processing; at fixed geometry \(\sigma\) scales as \(\sqrt n\). The unscreened result applies best at threshold and below, where mobile electrons are few. There the confining field is weaker, and the electrons lie deeper than the 1.0 nm assumed in the example. For a 50 nm depletion layer and \(10^{11}\) electrons cm\(^{-2}\) at 300 K, an effective-mass estimate with a hard wall at the interface puts the mean depth at about 1.6 nm for the lowest subband and 2.1 nm for all electrons. The unscreened single-\(\kappa\) spread then falls to about 0.024 and 0.022 eV. In strong inversion, screening breaks its main assumption and lowers the single-\(\kappa\) estimate from 0.0273 to roughly 0.008 eV. That figure treats the electrons as one subband in a sheet of zero thickness. At \(10^{13}\) cm\(^{-2}\) and 300 K about a quarter of them occupy higher subbands, so only its first digit should be trusted. Near threshold, correlated charge positions can matter as much as the layered dielectric. Bringing the gate closer reduces this disorder if the charge density, the dielectric constants and \(d\) stay fixed; a process that thins the oxide may change them.

## Computed values

```
charge density n = 5.0e+12 cm^-2
SiO2 thickness = 1.0 nm
HfO2 thickness, charge-gate distance h = 2.0 nm
channel depth in silicon = 1.0 nm
charge-channel distance d = 2.0 nm
dielectric constants Si, SiO2, HfO2 = 11.7, 3.9, 20.0
mean dielectric constant kappa = 15.85
e^2/(4 pi eps0) = 1.4400 eV nm
variance prefactor A = 2.5930e-03 eV^2
thermal energy at 300 K = 0.0259 eV
Ungated variance: sampled, formula
  R = 8 nm: 3.730e-03, 3.673e-03 eV^2
  R = 16 nm: 5.432e-03, 5.412e-03 eV^2
  R = 32 nm: 7.350e-03, 7.194e-03 eV^2
  R = 64 nm: 9.251e-03, 8.988e-03 eV^2
  random signs, R = 64 nm: 9.019e-03 eV^2
  added per doubling, A ln 2 = 1.797e-03 eV^2
ungated spread, R = 1e+02 nm: 0.1007 eV
ungated spread, R = 1e+03 nm: 0.1269 eV
ungated spread, R = 1e+06 nm: 0.1845 eV
gated logarithm = 0.2877
gated variance = 7.4595e-04 eV^2
gated spread = 0.0273 eV = 1.004e-03 hartree
gated spread, random sampling = 0.0274 eV
gated spread, h = 10 nm: 0.0554 eV
gated spread, h = 100 nm: 0.0918 eV
gated spread, h = 1000 nm: 0.1197 eV
gated kernel at q = 0: 2.283 eV nm^2
size of mean shift, one sign = 0.1142 eV
skewness, one sign: 0.593, sampled 0.599
Even spacing, ungated variance
  square 35.8 nm wide: 2.105e-04 eV^2
  square 143.1 nm wide: 2.164e-04 eV^2
  random charges would add A ln 4 = 3.595e-03 eV^2
Gated spread with one neglected effect restored
  even spacing: 0.0110 eV
  electron-layer thickness: 0.0279 eV
  screening, 1e+11 electrons cm^-2: 0.0253 eV
  screening, 1e+13 electrons cm^-2: 0.0079 eV
  three dielectrics: 0.0196 eV
  three dielectrics + gate penetration: 0.0257 eV
  three dielectrics + grounded body: 0.0196 eV
gate penetration length = 0.05 nm
grounded body depth = 50 nm
variance share, waves over 40 nm (gate 20 nm): 0.315
in-plane mass = 0.19 m_e, valleys = 2
electron thermal wavelength at 300 K = 9.87 nm
```
